# Valley repopulation and the linear hyperfine shift of silicon donors: test program

```python
# Result under test: for a silicon donor with an A1 ground state, the isotropic
# hyperfine constant A obeys, for small strain e about the unstrained crystal,
#   dA/A0 = (K/3) Tr e - X^2/(9 D^2) * [sum of squared differences of e_xx,e_yy,e_zz]
# plus other second-order terms. The bracket is valley repopulation.
# X: uniaxial deformation potential (eV); D: E-A1 splitting (eV);
# K: empirical hydrostatic coefficient. Strain and stress are positive in tension.
# Valley order: +x,-x,+y,-y,+z,-z. Material inputs are rough typical values.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

X, D, GAP_T2 = 8.6, 0.041, 0.039
K, A0_MHZ = 20.0, 1500.0
C11, C12, C44 = 166e3, 64e3, 80e3       # MPa
STRESS = 1.0                            # MPa
UNIFORM = np.ones(6) / np.sqrt(6)


def valley_matrix(strain_diag, gap_e=D, gap_t=GAP_T2):
    perpendicular = gap_e / 6
    opposite = (gap_t - 4 * perpendicular) / 2
    h = -perpendicular * np.ones((6, 6))
    for j in range(0, 6, 2):
        h[j, j + 1] = h[j + 1, j] = -opposite
    np.fill_diagonal(h, X * np.repeat(strain_diag, 2))
    return h


def contact_ratio(h, valley_density=None):
    c = np.linalg.eigh(h)[1][:, 0]
    f = np.ones(6) if valley_density is None else valley_density
    return np.dot(c, f)**2 / 6


def repopulation(strain_diag, gap_e=D, gap_t=GAP_T2):
    return contact_ratio(valley_matrix(strain_diag, gap_e, gap_t)) - 1


def quadratic_law(e, gap=D):
    return -(X / gap)**2 / 9 * ((e[0]-e[1])**2 + (e[1]-e[2])**2 + (e[2]-e[0])**2)


# Valley-orbit spectrum and the quadratic law for a general diagonal strain
levels, states = np.linalg.eigh(valley_matrix(np.zeros(3)))
assert np.allclose(levels - levels[0], [0] + [GAP_T2]*3 + [D]*2, atol=1e-12)
e_test = np.array([1.3, -0.6, 0.4]) * 1e-5
even_part = (repopulation(e_test) + repopulation(-e_test)) / 2
assert abs(even_part / quadratic_law(e_test) - 1) < 1e-3
axis_strain = np.array([0, 0, 1e-5])
exponent = np.log2(repopulation(2*axis_strain) / repopulation(axis_strain))
assert abs(exponent - 2) < 0.01

# Any real symmetric valley perturbation gives a quadratic loss
rng = np.random.default_rng(4)
v = rng.normal(size=(6, 6))
v = (v + v.T) / 2 * 1e-4
h0 = valley_matrix(np.zeros(3))
loss = 1 - (contact_ratio(h0 + v) + contact_ratio(h0 - v)) / 2
matrix_elements = states[:, 1:].T @ v @ UNIFORM
loss_theory = np.sum((matrix_elements / (levels[1:] - levels[0]))**2)
assert abs(loss / loss_theory - 1) < 2e-3

# Hydrostatic strain, also with changed valley-orbit couplings: no repopulation
assert abs(repopulation(0.01*np.ones(3), 1.2*D, 0.9*GAP_T2)) < 1e-12


# Closed form for strain along one cube axis, and its saturation
def axial_formula(e_parallel):
    d = X * e_parallel
    return 0.5 * (1 + (D + d/3) / np.sqrt(D*D + 2*D*d/3 + d*d))


for e in (-0.05, -0.003, 0.002, 0.04):
    assert abs(1 + repopulation([0, 0, e]) - axial_formula(e)) < 1e-10
limit_low = 1 + repopulation([0, 0, -100.0])
limit_high = 1 + repopulation([0, 0, 100.0])
assert abs(limit_low - 1/3) < 1e-3 and abs(limit_high - 2/3) < 1e-3

# Symmetry: invariant linear responses in Td and in the group of a z-strained donor
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ np.eye(3)[list(perm)])
response = rng.normal(size=(3, 3))
response = response + response.T
averaged = sum(r @ response @ r.T for r in group) / len(group)
assert len(group) == 24
assert np.allclose(averaged, np.trace(response) / 3 * np.eye(3))


def invariant_count(ops):
    return np.mean([(np.trace(r)**2 + np.trace(r @ r)) / 2 for r in ops])


count_td = invariant_count(group)
count_biased = invariant_count([r for r in group if abs(r[2, 2]) == 1])
assert abs(count_td - 1) < 1e-12 and abs(count_biased - 2) < 1e-12


# Valley-dependent density changes still give a linear term in the trace only
def ratio_with_density(e, p, q):
    e = np.asarray(e)
    return contact_ratio(valley_matrix(e), 1 + p*np.repeat(e, 2) + q*e.sum())


def odd_part(e, p, q):
    return (ratio_with_density(e, p, q) - ratio_with_density(-e, p, q)) / 2


p_test, q_test = 4.0, 1.5
e_mixed = np.array([3.0, -1.0, 0.5]) * 1e-6
linear_theory = 2 * (p_test/3 + q_test) * e_mixed.sum()
assert abs(odd_part(e_mixed, p_test, q_test) / linear_theory - 1) < 1e-4
e_traceless = np.array([2.0, -1.0, -1.0]) * 1e-6
assert abs(odd_part(e_traceless, p_test, q_test)) < 1e-9

# Cross term if the whole of K came from densities tied to each valley's axis
e_dev = 5 * e_traceless
p_all = K / 2
even_cross = (ratio_with_density(e_dev, p_all, 0)
              + ratio_with_density(-e_dev, p_all, 0)) / 2 - 1
even_plain = (repopulation(e_dev) + repopulation(-e_dev)) / 2
cross_fraction = even_cross / even_plain - 1
assert abs(cross_fraction - 2*p_all*D/X) < 2e-3

# Elastic response to uniaxial stress
stiffness = np.diag([C11 - C12]*3 + [C44]*3)
stiffness[:3, :3] += C12


def strain_from_stress(stress, direction):
    n = np.array(direction) / np.linalg.norm(direction)
    t = stress * np.outer(n, n)
    s = np.linalg.solve(stiffness, [t[0, 0], t[1, 1], t[2, 2],
                                    t[1, 2], t[2, 0], t[0, 1]])
    return s[:3], s[5] / 2


rows = []
for direction in ((1, 0, 0), (1, 1, 0), (1, 1, 1)):
    diag, shear = strain_from_stress(STRESS, direction)
    assert abs(diag.sum() * (C11 + 2*C12) / STRESS - 1) < 1e-12
    rows.append((direction, diag, shear, K/3*diag.sum(), repopulation(diag)))
assert abs(rows[2][4]) < 1e-12
assert abs(rows[0][4] / rows[1][4] - 4) < 0.03


def total_shift(stress):
    diag = strain_from_stress(stress, (1, 0, 0))[0]
    return K/3 * diag.sum() + repopulation(diag)


cancel_stress = brentq(total_shift, 5, 80)
peak = minimize_scalar(lambda s: -total_shift(s), bounds=(1, 60), method='bounded')
cancel_theory = 3*K*D**2*(C11 - C12)**2 / (2*X**2*(C11 + 2*C12))
assert abs(cancel_stress / cancel_theory - 1) < 0.06
assert abs(peak.x / (cancel_theory/2) - 1) < 0.06
phosphorus_loss = repopulation(rows[0][1], 0.013, 0.012)
assert abs(phosphorus_loss / quadratic_law(rows[0][1], 0.013) - 1) < 0.02

# Spherical envelope model in effective Rydbergs and effective Bohr radii:
# -(1/m) u'' - 2u/(kappa r) - depth exp(-(r/range)^2) u = E u.
# Here m and kappa are relative to their unstrained values.
RYDBERG_EFF, BINDING, PERMITTIVITY = 0.031, 0.071, 11.7
bohr_eff_nm = sc.e / (8*np.pi*sc.epsilon_0*PERMITTIVITY*RYDBERG_EFF) * 1e9
STEP = 0.0025


def envelope(depth, width, mass=1.0, kappa=1.0, step=STEP):
    r = step * np.arange(1, int(round(15/step)))
    well = depth * np.exp(-(r/width)**2)
    energy, vec = eigh_tridiagonal(
        2/(mass*step**2) - 2/(kappa*r) - well,
        -np.ones(len(r)-1)/(mass*step**2), select='i', select_range=(0, 0))
    u = vec[:, 0] / np.sqrt(step*np.sum(vec[:, 0]**2))
    q = u[:3] / r[:3]
    density = (3*q[0] - 3*q[1] + q[2])**2      # equals 4 pi |F(0)|^2
    force = 2/(kappa*r**2) + well*2*r/width**2
    density_from_force = mass*(step*np.sum(force*u*u) + step*density/kappa)
    return energy[0], density, density_from_force, step*np.sum(r*u*u)


def fit_depth(width, step=STEP):
    return brentq(lambda d: envelope(d, width, step=step)[0]
                  + BINDING/RYDBERG_EFF, 0, 400, xtol=1e-8)


def sensitivity(depth, width, name):
    t = 2e-3
    logs = []
    for s in (1+t, 1-t):
        a = {'depth': depth, 'width': width, 'mass': 1.0, 'kappa': 1.0}
        a[name] *= s
        logs.append(np.log(envelope(**a)[1]))
    return (logs[0] - logs[1]) / (np.log(1+t) - np.log(1-t))


width = 0.20 / bohr_eff_nm
hydrogenic = envelope(0.0, width)
assert abs(hydrogenic[0] + 1) < 1e-3 and abs(hydrogenic[1]/4 - 1) < 2e-3
assert abs(sensitivity(0.0, width, 'kappa') + 3) < 0.01
depth = fit_depth(width)
model = envelope(depth, width)
assert abs(model[1] / model[2] - 1) < 3e-3
fine = envelope(fit_depth(width, STEP/2), width, step=STEP/2)
assert abs(fine[1] / model[1] - 1) < 5e-3
sens = {name: sensitivity(depth, width, name)
        for name in ('depth', 'mass', 'kappa', 'width')}
assert abs(sens['mass'] - (sens['depth'] - sens['kappa'])) < 0.02
assert abs(sens['width'] - (-3 - sens['kappa'] + 2*sens['depth'])) < 0.03
assert sens['depth'] > 1
wide = 0.30 / bohr_eff_nm
sens_wide = sensitivity(fit_depth(wide), wide, 'depth')

# Rough sizes of neglected effects. The dipolar estimate puts the moment at the mean
# radius, so it leaves out the much larger A1-E valley interference near the nucleus.
BAND_SHEAR, BAND_GAP_VALLEY = 14.0, 0.53       # eV, rough two-band parameters
shear_mixing = (BAND_SHEAR*rows[1][2]/BAND_GAP_VALLEY)**2
thermal = 3*np.exp(-GAP_T2*sc.e/(sc.k*5.0))
mean_radius_nm = model[3] * bohr_eff_nm
mu_b = sc.physical_constants['Bohr magneton'][0]
dipole_field = sc.mu_0/(4*np.pi)*mu_b/(mean_radius_nm*1e-9)**3
NUCLEAR_HZ_PER_T = 7e6
dipole_hz = 2*np.sqrt(-rows[0][4])*NUCLEAR_HZ_PER_T*dipole_field

print(f"Inputs (rough): X = {X} eV, K = {K:.0f}, A0 = {A0_MHZ:.0f} MHz")
print(f"Inputs (rough): E-A1 = {D*1e3:.0f} meV, T2-A1 = {GAP_T2*1e3:.0f} meV")
print(f"Inputs (rough): c11, c12, c44 = {C11/1e3:.0f}, {C12/1e3:.0f}, {C44/1e3:.0f} GPa")
print(f"Repopulation exponent near 1e-5 strain = {exponent:.4f}")
print(f"Quadratic coefficient X^2/(9 D^2) = {(X/D)**2/9:.0f}")
print(f"Saturation of A/A0: {limit_low:.4f} (2 valleys), {limit_high:.4f} (4 valleys)")
print(f"Linear invariants: unstrained {count_td:.0f}, z-strained donor {count_biased:.0f}")
print(f"Uniaxial tension = {STRESS:.1f} MPa")
for direction, diag, shear, linear, repop in rows:
    name = ''.join(map(str, direction))
    print(f"[{name}] strain xx, yy, zz = " + ', '.join(f"{x*1e6:.3f}" for x in diag) + " ppm")
    print(f"[{name}] tensor shear xy = {abs(shear)*1e6:.3f} ppm, trace = {diag.sum()*1e6:.3f} ppm")
    print(f"[{name}] linear rise = {linear*A0_MHZ*1e3:.2f} kHz, "
          f"repopulation lowering = {abs(repop)*A0_MHZ*1e3:.3f} kHz")
print(f"[100] linear/repopulation magnitude = {rows[0][3]/abs(rows[0][4]):.1f}")
print(f"[100] stress at maximum A = {peak.x:.2f} MPa")
print(f"[100] maximum rise of A = {-peak.fun*A0_MHZ*1e3:.0f} kHz")
print(f"[100] cancellation stress: full = {cancel_stress:.2f} MPa, quadratic = {cancel_theory:.2f} MPa")
print(f"Phosphorus-like splittings (rough): E-A1 = {13} meV, T2-A1 = {12} meV")
print(f"Fractional repopulation loss: Bi {abs(rows[0][4]):.3e}, P-like {abs(phosphorus_loss):.3e}")
print(f"Envelope inputs (rough): {RYDBERG_EFF*1e3:.0f} meV Rydberg, "
      f"{BINDING*1e3:.0f} meV binding, kappa {PERMITTIVITY}")
print(f"Effective Bohr radius = {bohr_eff_nm:.3f} nm, well range = {width*bohr_eff_nm:.2f} nm")
print(f"Fitted well depth = {depth*RYDBERG_EFF:.3f} eV")
print(f"Contact density / hydrogenic density = {model[1]/4:.3f}")
print(f"Density shift on halving mesh = {(fine[1]/model[1]-1)*100:.4f} percent")
print(f"Log sensitivity to depth = {sens['depth']:.3f}, mass = {sens['mass']:.3f}")
print(f"Log sensitivity to permittivity = {sens['kappa']:.3f}, range = {sens['width']:.3f}")
print(f"Depth sensitivity for {wide*bohr_eff_nm:.2f} nm range = {sens_wide:.3f}")
print(f"Required d ln(density)/d Tr e = {K/3:.3f}")
print(f"Required d ln(depth)/d Tr e if depth alone changes = {K/3/sens['depth']:.3f}")
print(f"Neglected cross term / repopulation, all K valley-tied = {cross_fraction*100:.2f} percent")
print(f"Neglected [110] shear band-mixing probability = {shear_mixing:.2e}")
print(f"Neglected T2 thermal occupation at 5 K = {thermal:.1e}")
print(f"Model mean radius = {mean_radius_nm:.3f} nm")
print(f"Dipolar estimate at mean radius only, [100] = {dipole_hz:.2f} Hz (omits larger part near nucleus)")
print("all assertions hold")
```

It prints:

```
Inputs (rough): X = 8.6 eV, K = 20, A0 = 1500 MHz
Inputs (rough): E-A1 = 41 meV, T2-A1 = 39 meV
Inputs (rough): c11, c12, c44 = 166, 64, 80 GPa
Repopulation exponent near 1e-5 strain = 1.9980
Quadratic coefficient X^2/(9 D^2) = 4889
Saturation of A/A0: 0.3334 (2 valleys), 0.6667 (4 valleys)
Linear invariants: unstrained 1, z-strained donor 2
Uniaxial tension = 1.0 MPa
[100] strain xx, yy, zz = 7.670, -2.134, -2.134 ppm
[100] tensor shear xy = 0.000 ppm, trace = 3.401 ppm
[100] linear rise = 34.01 kHz, repopulation lowering = 1.408 kHz
[110] strain xx, yy, zz = 2.768, 2.768, -2.134 ppm
[110] tensor shear xy = 3.125 ppm, trace = 3.401 ppm
[110] linear rise = 34.01 kHz, repopulation lowering = 0.353 kHz
[111] strain xx, yy, zz = 1.134, 1.134, 1.134 ppm
[111] tensor shear xy = 2.083 ppm, trace = 3.401 ppm
[111] linear rise = 34.01 kHz, repopulation lowering = 0.000 kHz
[100] linear/repopulation magnitude = 24.2
[100] stress at maximum A = 12.39 MPa
[100] maximum rise of A = 209 kHz
[100] cancellation stress: full = 25.01 MPa, quadratic = 24.13 MPa
Phosphorus-like splittings (rough): E-A1 = 13 meV, T2-A1 = 12 meV
Fractional repopulation loss: Bi 9.385e-07, P-like 9.307e-06
Envelope inputs (rough): 31 meV Rydberg, 71 meV binding, kappa 11.7
Effective Bohr radius = 1.985 nm, well range = 0.20 nm
Fitted well depth = 5.444 eV
Contact density / hydrogenic density = 30.120
Density shift on halving mesh = -0.0179 percent
Log sensitivity to depth = 4.179, mass = 6.354
Log sensitivity to permittivity = -2.175, range = 7.532
Depth sensitivity for 0.30 nm range = 2.970
Required d ln(density)/d Tr e = 6.667
Required d ln(depth)/d Tr e if depth alone changes = 1.595
Neglected cross term / repopulation, all K valley-tied = 9.53 percent
Neglected [110] shear band-mixing probability = 6.81e-09
Neglected T2 thermal occupation at 5 K = 1.5e-39
Model mean radius = 1.400 nm
Dipolar estimate at mean radius only, [100] = 4.58 Hz (omits larger part near nucleus)
all assertions hold
```
